# Polarization from Exchange Striction between G-Type Sublattices in Orthorhombic Ferrites: verification in Python

```python
# Result under test: in a Pbnm ferrite RFeO3 with G-type order on both R and Fe,
# symmetric exchange E = sum J(r) S_R.S_Fe produces a polarization along c,
#   P = -(e*Lam*g/V)*(Z_R/K_R - Z_F/K_F),   g = S_R*S_F*cos(theta) at full order,
#   Lam = sum over 8 Fe neighbours of eta*J'(r)*(z_R - z_Fe)/r.
# V: volume per formula unit; Z: Born charges; K: stiffness against the O cage;
# eta: sign of the Fe spin; J(r) = J0*(r0/r)**n. Internal units: nm, eV, e, V.
import numpy as np
from scipy import constants as const
from scipy.optimize import root, brentq

A, B, C = 0.535, 0.560, 0.765          # rough cell edges, nm
X, Y = -0.015, 0.065                   # rough fractional R coordinates
J0, R0, N = 2.0e-4, 0.33, 10           # rough exchange law
SR, SF = 3.5, 2.5
KR, KF = 400.0, 1200.0                 # eV/nm^2
ZR, ZF = 4.0, 3.5
EPS_INF = 5.0
TN_R = 2.5                             # rough R ordering temperature, K
V = A * B * C / 4
QE = const.e
KB = const.k / QE
EPS0 = const.epsilon_0 * 1e-9 / QE     # e/(V nm)
TO_UC = QE * 1e18 * 100                # e/nm^2 -> uC/cm^2

# Pbnm operations: diagonal rotation part and fractional shift
OPS = [((1, 1, 1), (0, 0, 0)), ((-1, 1, 1), (.5, .5, 0)),
       ((-1, -1, -1), (0, 0, 0)), ((1, -1, -1), (.5, .5, 0)),
       ((1, 1, -1), (0, 0, .5)), ((1, -1, 1), (.5, .5, .5)),
       ((-1, -1, 1), (0, 0, .5)), ((-1, 1, -1), (.5, .5, .5))]
PATTERNS = {"F": np.array([1, 1, 1, 1]), "A": np.array([1, 1, -1, -1]),
            "C": np.array([1, -1, 1, -1]), "G": np.array([1, -1, -1, 1])}
G = PATTERNS["G"]


def apply_op(op, p):
    return np.array(op[0]) * p + np.array(op[1])


def same_site(p, q):
    d = p - q
    return np.all(np.abs(d - np.round(d)) < 1e-8)


def orbit(p):
    sites = []
    for op in OPS:
        q = apply_op(op, np.array(p, float))
        if not any(same_site(q, s) for s in sites):
            sites.append(q)
    return np.array(sites)


def pattern_sign(op, sites, pattern):
    signs = []
    for i, p in enumerate(sites):
        q = apply_op(op, p)
        j = [k for k, s in enumerate(sites) if same_site(q, s)][0]
        signs.append(pattern[i] * pattern[j])
    assert len(set(signs)) == 1
    return signs[0]


def make_bonds(a, b, c, x, y, cutoff=0.45):
    rs, fs = orbit((x, y, .25)), orbit((.5, 0, 0))
    m = int(cutoff / min(a, b, c)) + 2
    t = np.arange(-m, m + 1)
    shifts = np.array(np.meshgrid(t, t, t)).reshape(3, -1).T
    ir, jf, vec = [], [], []
    for i in range(4):
        for j in range(4):
            d = (rs[i] - fs[j] + shifts) * np.array([a, b, c])
            d = d[np.linalg.norm(d, axis=1) < cutoff]
            ir += [i] * len(d)
            jf += [j] * len(d)
            vec.append(d)
    return np.array(ir), np.array(jf), np.vstack(vec)


def cell_energy(bonds, zeta, eta, ur, uf, n=N):
    i, j, d = bonds
    r = np.linalg.norm(d + ur[i] - uf[j], axis=1)
    return SR * SF * np.sum(zeta[i] * eta[j] * J0 * (R0 / r) ** n)


ZERO = np.zeros((4, 3))
STEP = 1e-5


def uniform_gradient(bonds, zeta, eta, n=N, offset=0.0):
    """Derivative of energy per formula unit for a rigid R shift."""
    out = []
    for axis in range(3):
        e = []
        for s in (1, -1):
            u = ZERO.copy()
            u[:, 2] += offset
            u[:, axis] += s * STEP
            e.append(cell_energy(bonds, zeta, eta, u, ZERO, n))
        out.append((e[0] - e[1]) / (8 * STEP))
    return np.array(out)


def lam_brute(a, b, c, x, y, n=N, cutoff=0.45):
    bonds = make_bonds(a, b, c, x, y, cutoff)
    return uniform_gradient(bonds, G, G, n)[2] / (SR * SF)


def w_of_s(s):
    return N * J0 * R0 ** N * s ** (-(N / 2 + 1))


def neighbour_s(a, b, c, x, y):
    h2 = (c / 4) ** 2
    sa = [((x - q) * a) ** 2 + (y * b) ** 2 + h2 for q in (.5, -.5)]
    sb = [(x * a) ** 2 + ((y - q) * b) ** 2 + h2 for q in (.5, -.5)]
    return np.array(sa), np.array(sb)


def imbalance(a, b, c, x, y):
    sa, sb = neighbour_s(a, b, c, x, y)
    return w_of_s(sa).sum() - w_of_s(sb).sum()


def imbalance_terms(a, b, c, x, y):
    s = (a * a + b * b) / 8 + (c / 4) ** 2
    p = N / 2 + 1
    w1, w2 = -p * w_of_s(s) / s, p * (p + 1) * w_of_s(s) / s ** 2
    return w1 * (a * a - b * b) / 2, w2 * (x * x * a ** 4 - y * y * b ** 4)


# --- symmetry and selection of patterns ---
r_sites, f_sites = orbit((X, Y, .25)), orbit((.5, 0, 0))
assert len(r_sites) == 4 and len(f_sites) == 4
for name, pat in PATTERNS.items():
    match = {ax: all(pattern_sign(o, r_sites, pat) * pattern_sign(o, f_sites, G)
                     == o[0][ax] for o in OPS if not
                     (name in "FAC" and False)) for ax in range(3)}
    assert match == {0: False, 1: False, 2: name == "G"}
inversion = OPS[2]
assert pattern_sign(inversion, r_sites, G) == -1
assert pattern_sign(inversion, f_sites, G) == 1

BONDS = make_bonds(A, B, C, X, Y)
assert len(BONDS[0]) == 32
grads = {k: uniform_gradient(BONDS, p, G) for k, p in PATTERNS.items()}
for k in "FAC":
    assert np.max(np.abs(grads[k])) < 1e-8
assert np.max(np.abs(grads["G"][:2])) < 1e-8 and abs(grads["G"][2]) > 1e-3
assert abs(cell_energy(BONDS, G, G, ZERO, ZERO)) < 1e-14

# --- striction constant and its small-distortion form ---
D = imbalance(A, B, C, X, Y)
LAM = -2 * (C / 4) * D
assert abs(LAM / lam_brute(A, B, C, X, Y) - 1) < 1e-5
assert abs(lam_brute(A, A, C, 0, 0)) < 1e-9
rel = []
for t in (0.4, 0.2):
    geo = (A, A + (B - A) * t * t, C, X * t, Y * t)
    exact_d = -lam_brute(*geo) / (2 * C / 4)
    lead = sum(imbalance_terms(*geo))
    rel.append(abs(exact_d - lead) / abs(lead))
assert 3.0 < rel[0] / rel[1] < 5.0     # relative remainder is second order
strain_term, shift_term = imbalance_terms(A, B, C, X, Y)
assert strain_term * shift_term < 0

# --- forces on individual atoms ---
f_r, f_f = np.zeros((4, 3)), np.zeros((4, 3))
for i in range(4):
    for ax in range(3):
        u = ZERO.copy()
        u[i, ax] = STEP
        f_r[i, ax] = -(cell_energy(BONDS, G, G, u, ZERO)
                       - cell_energy(BONDS, G, G, -u, ZERO)) / (2 * STEP)
        f_f[i, ax] = -(cell_energy(BONDS, G, G, ZERO, u)
                       - cell_energy(BONDS, G, G, ZERO, -u)) / (2 * STEP)
G0 = SR * SF
force = -LAM * G0
assert np.allclose(f_r[:, 2], force, rtol=1e-4)
assert np.allclose(f_f[:, 2], -force, rtol=1e-4)
assert np.max(np.abs(f_r[:, :2])) < 1e-8
assert np.max(np.abs(f_f[:, :2].sum(axis=0))) < 1e-8
f_in = np.linalg.norm(f_f[0, :2])


# --- equilibrium from full distance-dependent exchange ---
def equilibrium(sign_r=1, sign_f=1, cos_t=1.0, field=0.0, open_circuit=False):
    def residual(q_pm):
        q = q_pm * 1e-3
        slope = cos_t * uniform_gradient(BONDS, sign_r * G, sign_f * G,
                                         offset=q[0] - q[1])[2]
        p = (ZR * q[0] + ZF * q[1]) / V
        ef = -p / (EPS0 * EPS_INF) if open_circuit else field
        return 1e3 * np.array([q[0] + (slope - ZR * ef) / KR,
                               q[1] + (-slope - ZF * ef) / KF])
    sol = root(residual, [0.01, 0.01], options={"eps": 1e-6})
    assert np.max(np.abs(residual(sol.x))) < 1e-7
    q = sol.x * 1e-3
    u = ZERO.copy()
    u[:, 2] = q[0] - q[1]
    energy = cos_t * cell_energy(BONDS, sign_r * G, sign_f * G, u, ZERO) / 4
    energy += KR * q[0] ** 2 / 2 + KF * q[1] ** 2 / 2
    return q, (ZR * q[0] + ZF * q[1]) / V, energy


def pol(lam, g=G0):
    return -lam * g * (ZR / KR - ZF / KF) / V


P0 = pol(LAM)
q0, p_num, e_num = equilibrium()
assert abs(p_num / P0 - 1) < 1e-4
for s1 in (1, -1):
    for s2 in (1, -1):
        assert abs(equilibrium(s1, s2)[1] / (s1 * s2 * P0) - 1) < 1e-4
kappa = force ** 2 * (1 / KR + 1 / KF)
for angle in (0, 60):
    ct = np.cos(np.radians(angle))
    res = equilibrium(cos_t=ct)
    assert abs(res[1] / (P0 * ct) - 1) < 1e-4
    assert abs(res[2] / (-kappa * ct ** 2 / 2) - 1) < 1e-3

chi = (ZR ** 2 / KR + ZF ** 2 / KF) / (V * EPS0)
dE = 1e-3
chi_num = (equilibrium(field=dE)[1] - equilibrium(field=-dE)[1]) / (2 * dE * EPS0)
assert abs(chi_num / chi - 1) < 1e-3
p_open = P0 / (1 + chi / EPS_INF)
assert abs(equilibrium(open_circuit=True)[1] / p_open - 1) < 1e-3

# --- rare-earth order at finite temperature, explicit spin levels ---
LEVELS = np.arange(-SR, SR + 1)


def thermal_order(ratio):
    weight = np.exp(LEVELS * ratio / SR)
    return np.sum(LEVELS * weight) / (SR * np.sum(weight))


def ordering_temperature(lam_mf):
    s = 1e-4
    return brentq(lambda t: thermal_order(lam_mf * s / (KB * t)) / s - 1,
                  0.5, 10, xtol=1e-12)


lam_mf = 3 * SR * KB * TN_R / (SR + 1)
assert abs(ordering_temperature(lam_mf) / TN_R - 1) < 1e-6
dT = kappa * (SR + 1) / (3 * SR * KB)
dT_num = ordering_temperature(lam_mf + kappa) - ordering_temperature(lam_mf)
assert abs(dT_num / dT - 1) < 1e-3
assert dT < 0.1 * TN_R
order = {t: brentq(lambda s: thermal_order(lam_mf * s / (KB * t)) - s, 1e-3, 1)
         for t in (1.0, 2.0)}

# --- neglected effects, sized for the same parameters ---
kappa_in = f_in ** 2 / KF
dT_in = kappa_in * (SR + 1) / (3 * SR * KB)
mixed = np.linalg.solve(KF * np.array([[1, .1], [.1, 1]]), [-force, f_in])
dp_mix = abs(ZF * (mixed[0] + force / KF) / V / P0)
p_oxygen = force * (ZR / KR - 0.5 * ZF / KF) / V
p_far = pol(lam_brute(A, B, C, X, Y, cutoff=1.2))


def dipole_force(cutoff):
    i, j, d = make_bonds(A, B, C, X, Y, cutoff)
    muB = const.physical_constants["Bohr magneton"][0]
    scale = const.mu_0 * muB ** 2 / (4 * np.pi) / QE * 1e27 * (2 * SR) * (2 * SF)
    e = []
    for s in (1, -1):
        v = d + np.array([0, 0, s * STEP])
        r = np.linalg.norm(v, axis=1)
        e.append(scale * np.sum(G[i] * G[j] * (1 / r ** 3 - 3 * v[:, 0] ** 2 / r ** 5)))
    return -(e[0] - e[1]) / (8 * STEP)


f_dip, f_dip_small = dipole_force(3.0), dipole_force(2.2)
assert abs(f_dip - f_dip_small) < 0.02 * abs(force)
k = (np.arange(60) + .5) * 2 * np.pi / 60
ck = np.cos(k)
gam = (ck[:, None, None] + ck[None, :, None] + ck[None, None, :]) / 3
spin_loss = 0.5 * (np.mean(1 / np.sqrt(1 - gam ** 2)) - 1)

# --- output ---
print("Rough parameters, regime of GdFeO3")
print(f"cell a, b, c = {A:.3f}, {B:.3f}, {C:.3f} nm")
print(f"R coordinates x, y = {X:.3f}, {Y:.3f} (fractions)")
print(f"J0 = {J0*1e3:.2f} meV at r0 = {R0:.2f} nm, exponent n = {N}")
print(f"spins S_R, S_F = {SR}, {SF}")
print(f"stiffness K_R, K_F = {KR:.0f}, {KF:.0f} eV/nm^2")
print(f"Born charges Z_R, Z_F = {ZR}, {ZF} e; eps_inf = {EPS_INF}")
print(f"volume per formula unit V = {V:.5f} nm^3")
sa, sb = neighbour_s(A, B, C, X, Y)
print("a-type R-Fe distances =", np.round(np.sqrt(sa), 4), "nm")
print("b-type R-Fe distances =", np.round(np.sqrt(sb), 4), "nm")
print("w at a-type neighbours =", np.round(w_of_s(sa)*1e3, 3), "meV/nm^2")
print("w at b-type neighbours =", np.round(w_of_s(sb)*1e3, 3), "meV/nm^2")
print(f"imbalance D = {D*1e3:.3f} meV/nm^2")
print(f"D strain term = {strain_term*1e3:.3f} meV/nm^2")
print(f"D R-shift term = {shift_term*1e3:.3f} meV/nm^2")
print(f"D two-term sum = {(strain_term+shift_term)*1e3:.3f} meV/nm^2")
print(f"striction constant Lam = {LAM*1e3:.4f} meV/nm")
print(f"force on R along c = {force*1e3:.3f} meV/nm")
print(f"R shift from O cage = {q0[0]*1e3:.5f} pm")
print(f"Fe shift from O cage = {q0[1]*1e3:.5f} pm")
print(f"P formula, full order = {P0*TO_UC:.5f} uC/cm^2")
print(f"P numerical equilibrium = {p_num*TO_UC:.5f} uC/cm^2")
print(f"P formula, converted = {P0*TO_UC*1e4:.1f} uC/m^2")
print(f"P at theta = 60 deg = {equilibrium(cos_t=.5)[1]*TO_UC:.5f} uC/cm^2")
print(f"striction energy gain = {-e_num*1e6:.4f} ueV per formula unit")
print(f"field energy |P|VE at 0.1 MV/cm = {abs(P0)*V*0.01*1e6:.4f} ueV")
print(f"R ordering temperature = {TN_R:.2f} K (input)")
print(f"its rise from polar striction = {dT:.5f} K")
for t, s in order.items():
    print(f"T = {t:.1f} K: sigma_R = {s:.4f}, P = {P0*s*TO_UC:.5f} uC/cm^2")
print(f"ionic susceptibility chi = {chi:.2f}")
print(f"lattice part of P, open circuit = {p_open*TO_UC:.5f} uC/cm^2")
print("Neglected effects and sensitivity")
for n in (6, 14):
    print(f"P for n = {n}: {pol(lam_brute(A,B,C,X,Y,n))*TO_UC:.5f} uC/cm^2")
for y in (0.055, 0.075):
    print(f"P for y = {y:.3f}: {pol(lam_brute(A,B,C,X,y))*TO_UC:.5f} uC/cm^2")
print(f"P with pairs to 1.2 nm = {p_far*TO_UC:.5f} uC/cm^2")
print(f"P, half of reaction on O = {p_oxygen*TO_UC:.5f} uC/cm^2")
print(f"staggered in-plane Fe force = {f_in*1e3:.3f} meV/nm")
print(f"ordering-temperature rise from it = {dT_in:.4f} K")
print(f"|dP/P| if 10% elastic mixing = {dp_mix:.3f}")
print(f"dipole force / exchange force = {f_dip/force:.4f}")
print(f"Fe zero-point spin loss = {spin_loss:.4f} ({100*spin_loss/SF:.1f} %)")
print("done: every assertion held")
```

Running it gives:

```
Rough parameters, regime of GdFeO3
cell a, b, c = 0.535, 0.560, 0.765 nm
R coordinates x, y = -0.015, 0.065 (fractions)
J0 = 0.20 meV at r0 = 0.33 nm, exponent n = 10
spins S_R, S_F = 3.5, 2.5
stiffness K_R, K_F = 400, 1200 eV/nm^2
Born charges Z_R, Z_F = 4.0, 3.5 e; eps_inf = 5.0
volume per formula unit V = 0.05730 nm^3
a-type R-Fe distances = [0.3374 0.3244] nm
b-type R-Fe distances = [0.3098 0.3698] nm
w at a-type neighbours = [14.092 22.561] meV/nm^2
w at b-type neighbours = [39.177  4.684] meV/nm^2
imbalance D = -7.208 meV/nm^2
D strain term = 11.701 meV/nm^2
D R-shift term = -21.300 meV/nm^2
D two-term sum = -9.599 meV/nm^2
striction constant Lam = 2.7572 meV/nm
force on R along c = -24.125 meV/nm
R shift from O cage = -0.06031 pm
Fe shift from O cage = 0.02010 pm
P formula, full order = -0.04778 uC/cm^2
P numerical equilibrium = -0.04778 uC/cm^2
P formula, converted = -477.8 uC/m^2
P at theta = 60 deg = -0.02389 uC/cm^2
striction energy gain = 0.9700 ueV per formula unit
field energy |P|VE at 0.1 MV/cm = 1.7089 ueV
R ordering temperature = 2.50 K (input)
its rise from polar striction = 0.00965 K
T = 1.0 K: sigma_R = 0.9217, P = -0.04404 uC/cm^2
T = 2.0 K: sigma_R = 0.6062, P = -0.02896 uC/cm^2
ionic susceptibility chi = 15.86
lattice part of P, open circuit = -0.01146 uC/cm^2
Neglected effects and sensitivity
P for n = 6: -0.00542 uC/cm^2
P for n = 14: -0.15164 uC/cm^2
P for y = 0.055: -0.00729 uC/cm^2
P for y = 0.075: -0.09759 uC/cm^2
P with pairs to 1.2 nm = -0.04783 uC/cm^2
P, half of reaction on O = -0.05762 uC/cm^2
staggered in-plane Fe force = 166.850 meV/nm
ordering-temperature rise from it = 0.1154 K
|dP/P| if 10% elastic mixing = 0.283
dipole force / exchange force = 0.1370
Fe zero-point spin loss = 0.0783 (3.1 %)
done: every assertion held
```
